# Shot Noise in a Long Metal Wire Cooled by Phonons: a program that tests the result

```python
"""
Result under test: a diffusive wire (length L, voltage V, conductivity sigma)
whose electrons lose Sigma*(Te^5 - Tph^5) per volume to phonons has
    F = S/(2 e I) -> (2 k/e) (sigma/Sigma)^(1/5) V^(-3/5) L^(-2/5)
while the electrons are much hotter than the phonons and the wire is much
longer than the healing length at its cold ends.
S: one-sided zero-frequency current noise; I: current; Te, Tph: electron and
phonon temperatures; lorenz = (pi^2/3)(k/e)^2.
Scaled temperature tau = Te*sqrt(lorenz)/V, position x in units of L:
    (1/2)(tau^2)'' + 1 = lam*(tau^n - tau_p^n),  n = 5 for the main case,
    lam = Sigma L^2 V^3/(sigma lorenz^(5/2)) for n = 5.
"""
import numpy as np
from scipy.constants import k as kB, e as qe, hbar, h as planck
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded
from scipy.special import zeta, expit

lorenz = np.pi**2 / 3 * (kB / qe)**2
tau_to_fano = 2 * (kB / qe) / np.sqrt(lorenz)


def mean_tau(lam, tau_p=0.0, n=5, cells=2000):
    """Length-averaged scaled temperature from the full heat equation."""
    s = np.linspace(0, 1, cells + 1)
    x = np.sin(np.pi * s / 2)**2            # grid refined at both contacts
    step = np.diff(x)
    left, right = step[:-1], step[1:]
    low = 1 / (left * (left + right))
    upp = 1 / (right * (left + right))
    plateau = (1 / lam + tau_p**n)**(1 / n)
    w = np.minimum(plateau**2, x * (1 - x) + tau_p**2)   # w = tau^2
    w[0] = w[-1] = tau_p**2
    converged = False
    for _ in range(100):
        wi = w[1:-1].copy()
        residual = (low * w[:-2] + upp * w[2:] - (low + upp) * wi
                    + 1 - lam * (wi**(n / 2) - tau_p**n))
        band = np.zeros((3, wi.size))
        band[0, 1:] = upp[:-1]
        band[1] = -(low + upp) - lam * n / 2 * wi**(n / 2 - 1)
        band[2, :-1] = low[1:]
        change = solve_banded((1, 1), band, -residual)
        w[1:-1] = np.maximum(wi + change, 0)
        if np.max(np.abs(change)) < 1e-9 * np.max(w):
            converged = True
            break
    assert converged
    return trapezoid(np.sqrt(w) * np.pi / 2 * np.sin(np.pi * s), s)


# --- Noise of a chain of unequal resistors at unequal temperatures ---------
rng = np.random.default_rng(3)
count = 30
r = rng.uniform(0.5, 2.0, count)
temp = rng.uniform(0.1, 3.0, count)
incidence = np.zeros((count, count + 1))
for i in range(count):
    incidence[i, i], incidence[i, i + 1] = 1, -1
inner = incidence[:, 1:-1]                  # both end nodes are held fixed
cond = np.diag(1 / r)
node_v = -np.linalg.solve(inner.T @ cond @ inner, inner.T)
terminal = (cond @ inner @ node_v + np.eye(count))[0]
noise_network = np.sum(terminal**2 * temp / r)          # in units of 4k
noise_average = np.sum(r * temp) / np.sum(r)**2
assert abs(noise_network / noise_average - 1) < 1e-10

# --- Cooling power from emission and absorption rates, kernel omega^2 ------
energy = np.linspace(-5, 5, 401)
de = energy[1] - energy[0]
omega = energy[None, :] - energy[:, None]   # upper level (column) - lower
up = omega > de / 2
kernel = np.where(up, omega**2 * de, 0.0)


def fermi(t):
    return expit(-energy / t)


t_el, t_phon = 0.40, 0.25
f = fermi(t_el)
bose = np.where(up, 1 / np.expm1(np.where(up, omega, 1.0) / t_phon), 0.0)
emission = (1 + bose) * f[None, :] * (1 - f[:, None])
absorption = bose * f[:, None] * (1 - f[None, :])
power_sum = np.sum(kernel * omega * (emission - absorption)) * de
power_law = 24 * zeta(5) * (t_el**5 - t_phon**5)
assert abs(power_sum / power_law - 1) < 5e-3   # finite energy range and step

# The local noise of a Fermi distribution is its temperature.
assert abs(trapezoid(f * (1 - f), energy) / t_el - 1) < 1e-3

# --- No electron-electron collisions: field diffusion versus emission ------
size = energy.size
mid = size // 2
second = (np.diag(np.ones(size - 1), 1) + np.diag(np.ones(size - 1), -1)
          - 2 * np.eye(size)) / de**2


def kinetic_noise_temperature(heating):
    """Integral of f(1-f) for heating*f'' + phonon emission = 0 at Tph = 0."""
    def equations(g):
        gain, loss = kernel @ g, kernel.T @ (1 - g)
        full = heating * second @ g + (1 - g) * gain - g * loss
        fixed = full.copy()
        fixed[0], fixed[-1], fixed[mid] = g[0] - 1, g[-1], g[mid] - 0.5
        return full, fixed, gain, loss

    g = fermi((heating / (24 * zeta(5)))**0.2)
    for _ in range(80):
        full, fixed, gain, loss = equations(g)
        norm = np.linalg.norm(fixed)
        if norm < 1e-9:
            break
        jac = (heating * second + (1 - g)[:, None] * kernel
               + g[:, None] * kernel.T - np.diag(gain + loss))
        for row in (0, mid, size - 1):
            jac[row] = 0
            jac[row, row] = 1
        move = np.linalg.solve(jac, -fixed)
        scale = 1.0
        while (scale > 1e-3 and
               np.linalg.norm(equations(g + scale * move)[1]) > norm):
            scale /= 2
        g = g + scale * move
    full, fixed, _, _ = equations(g)
    assert np.linalg.norm(fixed) < 1e-7
    assert abs(full[mid]) < 1e-3            # the replaced equation holds too
    assert g.min() > -1e-6 and g.max() < 1 + 1e-6
    return trapezoid(g * (1 - g), energy)


kin_one, kin_four = (kinetic_noise_temperature(q) for q in (1.0, 4.0))
kin_exponent = np.log(kin_four / kin_one) / np.log(2.0)   # field doubled
kin_ratio = kin_one / (1 / (24 * zeta(5)))**0.2
assert abs(kin_exponent - 0.4) < 5e-3
assert abs(kin_ratio - 1) < 0.3

# --- Short wire, cold-end correction, exponents, very long wire ------------
fano_short = tau_to_fano * mean_tau(1e-6)
assert abs(fano_short - np.sqrt(3) / 4) < 1e-5

end_c = quad(lambda t: 2 * t * (1 - t)
             / np.sqrt(4 * t**7 / 7 - 2 * t**2 + 10 / 7), 0, 1)[0]
end_a = end_c * np.pi / np.sqrt(6)
for lam in (1e6, 1e8, 1e10):
    f_inf = tau_to_fano * lam**-0.2
    f_full = tau_to_fano * mean_tau(lam)
    assert abs(f_full / (f_inf * (1 - end_a * f_inf)) - 1) < 2e-4

exponents = {}
for n in (4, 5, 6):
    lam = 0.004**(-n)
    # lam grows as L^2, so doubling L multiplies it by four
    exponents[n] = np.log2(mean_tau(4 * lam, n=n) / mean_tau(lam, n=n))
    assert abs(exponents[n] + 2 / n) < 3e-3

tau_p = 0.01
excess_a = mean_tau(1e12, tau_p) - tau_p
excess_b = mean_tau(4e12, tau_p) - tau_p
excess_exponent = np.log2(excess_b / excess_a)
assert abs(excess_exponent + 2) < 0.02
assert abs(excess_a * 5 * 1e12 * tau_p**4 - 1) < 0.02

# --- Worked example: thin-film normal-metal wire, rough typical values -----
resistivity = 2e-8          # ohm m
sigma = 1 / resistivity
Sigma = 2e9                 # W m^-3 K^-5
width, thick = 100e-9, 30e-9
volt, t_bath = 1e-3, 0.05
diffusion = 0.02            # m^2/s
v_fermi, v_sound = 1.5e6, 3e3   # m/s
boundary = 200.0            # W m^-2 K^-4, film-substrate heat transfer


def fano_wire(length):
    lam = Sigma * length**2 * volt**3 / (sigma * lorenz**2.5)
    return tau_to_fano * mean_tau(lam, t_bath * np.sqrt(lorenz) / volt)


def hot_temperature(length):
    return (sigma / Sigma)**0.2 * (volt / length)**0.4


def fano_scaling(length):
    return 2 * kB * hot_temperature(length) / (qe * volt)


floor = 2 * kB * t_bath / (qe * volt)
L_star = ((8 * kB / (np.sqrt(3) * qe))**2.5
          * np.sqrt(sigma / Sigma) * volt**-1.5)
L_ph = volt * np.sqrt(sigma / Sigma) * t_bath**-2.5
assert abs(fano_scaling(L_star) - np.sqrt(3) / 4) < 1e-10
assert abs(hot_temperature(L_ph) / t_bath - 1) < 1e-10

print(f"Resistivity: {resistivity*1e8:.1f} uOhm cm")
print(f"Cooling constant Sigma: {Sigma*1e-9:.1f} nW um^-3 K^-5")
print(f"Width, thickness: {width*1e9:.0f}, {thick*1e9:.0f} nm")
print(f"Voltage: {volt*1e3:.1f} mV; phonon temperature: {t_bath:.2f} K")
print(f"Short-wire Fano factor, computed: {fano_short:.4f}")
print(f"Cold-end integral c: {end_c:.4f}; c*pi/sqrt(6): {end_a:.4f}")
for n in (4, 5, 6):
    print(f"Computed length exponent, cooling T^{n}: {exponents[n]:.4f}")
print(f"Excess-noise exponent, very long wire: {excess_exponent:.3f}")
print(f"No e-e collisions: field exponent {kin_exponent:.4f}")
print(f"No e-e collisions: noise / hot-electron noise {kin_ratio:.3f}")
print(f"Lower crossover length L*: {L_star*1e3:.4f} mm")
print(f"Upper crossover length L_ph: {L_ph*1e3:.0f} mm")
print(f"Thermal floor 2kTph/(eV): {floor:.5f}")
print("L (mm) | T_inf (K) | F scaling | F full | F excess | slope of F")
for length in (1e-5, 1e-4, 1e-3, 1e-2, 1e-1):
    full = fano_wire(length)
    slope = (np.log(fano_wire(1.1 * length) / fano_wire(length / 1.1))
             / (2 * np.log(1.1)))
    print(f"{length*1e3:g} | {hot_temperature(length):.4f} | "
          f"{fano_scaling(length):.4f} | {full:.4f} | "
          f"{full-floor:.4f} | {slope:.3f}")

L = 1e-3
T = hot_temperature(L)
F_inf, F_full = fano_scaling(L), fano_wire(L)
F_end = F_inf * (1 - end_a * F_inf)
assert abs(F_full / F_end - 1) < 0.01       # contacts at 0.05 K, not at zero
area = width * thick
R = resistivity * L / area
current = volt / R
noise = 2 * qe * current * F_full
heal = np.sqrt(lorenz * sigma / (2 * Sigma * T**3))
assert abs(heal / L / (np.pi * F_inf / (2 * np.sqrt(6))) - 1) < 1e-9
print("For the 1 mm wire:")
print(f"Field: {volt/L*1e-2:.3f} V/cm")
print(f"Resistance: {R*1e-3:.3f} kOhm; current: {current*1e9:.1f} nA")
print(f"Healing length: {heal*1e6:.1f} um")
print(f"F with cold-end correction: {F_end:.4f}")
print(f"Current noise: {np.sqrt(noise)*1e15:.1f} fA/sqrt(Hz)")

# Sizes of neglected effects for the same wire
flux = sigma * (volt / L)**2 * thick
t_film = (t_bath**4 + flux / boundary)**0.25
t_heated = (T**5 + t_film**5)**0.2
t_cold = (T**5 + t_bath**5)**0.2
gamma = lorenz * sigma / diffusion          # electron heat capacity / T
time_ep = gamma / (5 * Sigma * T**3)
len_thermal = np.sqrt(hbar * diffusion / (kB * T))
rate_ee = (kB * T / hbar) * (resistivity * len_thermal / area) * qe**2 / hbar
time_ee = 1 / rate_ee
len_phase = np.sqrt(diffusion * time_ee)
weak_loc = 2 * qe**2 / planck * resistivity * len_phase / area
free_path = 3 * diffusion / v_fermi
q_phonon = 4 * kB * T / (hbar * v_sound)    # phonons that carry most power
print(f"Rough diffusion constant: {diffusion*1e4:.0f} cm^2/s")
print(f"Rough Fermi, sound speed: {v_fermi:.1e}, {v_sound:.1e} m/s")
print(f"Rough boundary heat transfer: {boundary:.0f} W m^-2 K^-4")
print(f"Film phonon temperature if heated: {t_film:.3f} K")
print(f"Rise of Te from phonon heating: {100*(t_heated/t_cold-1):.2f} %")
print(f"Electron-phonon energy relaxation time: {time_ep*1e9:.1f} ns")
print(f"Electron-electron time, estimate: {time_ee*1e9:.1f} ns")
print(f"Weak-localization share of resistance: {100*weak_loc:.2f} %")
print(f"Mean free path: {free_path*1e9:.0f} nm")
print(f"Phonon wavelength at 4kT: {2*np.pi/q_phonon*1e9:.0f} nm")
print(f"Phonon wavenumber times mean free path: {q_phonon*free_path:.2f}")
print("checks complete")
```

Printed output:

```
Resistivity: 2.0 uOhm cm
Cooling constant Sigma: 2.0 nW um^-3 K^-5
Width, thickness: 100, 30 nm
Voltage: 1.0 mV; phonon temperature: 0.05 K
Short-wire Fano factor, computed: 0.4330
Cold-end integral c: 0.4514; c*pi/sqrt(6): 0.5789
Computed length exponent, cooling T^4: -0.4988
Computed length exponent, cooling T^5: -0.3991
Computed length exponent, cooling T^6: -0.3326
Excess-noise exponent, very long wire: -1.995
No e-e collisions: field exponent 0.3998
No e-e collisions: noise / hot-electron noise 1.110
Lower crossover length L*: 0.0158 mm
Upper crossover length L_ph: 283 mm
Thermal floor 2kTph/(eV): 0.00862
L (mm) | T_inf (K) | F scaling | F full | F excess | slope of F
0.01 | 3.0171 | 0.5200 | 0.3589 | 0.3503 | -0.206
0.1 | 1.2011 | 0.2070 | 0.1823 | 0.1737 | -0.345
1 | 0.4782 | 0.0824 | 0.0786 | 0.0699 | -0.380
10 | 0.1904 | 0.0328 | 0.0323 | 0.0236 | -0.391
100 | 0.0758 | 0.0131 | 0.0133 | 0.0047 | -0.352
For the 1 mm wire:
Field: 0.010 V/cm
Resistance: 6.667 kOhm; current: 150.0 nA
Healing length: 52.8 um
F with cold-end correction: 0.0785
Current noise: 61.4 fA/sqrt(Hz)
Rough diffusion constant: 200 cm^2/s
Rough Fermi, sound speed: 1.5e+06, 3.0e+03 m/s
Rough boundary heat transfer: 200 W m^-2 K^-4
Film phonon temperature if heated: 0.294 K
Rise of Te from phonon heating: 1.71 %
Electron-phonon energy relaxation time: 55.9 ns
Electron-electron time, estimate: 17.4 ns
Weak-localization share of resistance: 0.96 %
Mean free path: 40 nm
Phonon wavelength at 4kT: 75 nm
Phonon wavenumber times mean free path: 3.34
checks complete
```
